# Why Vacuum Annealing Can Turn Hafnia on Silicon into Silicide: verification in Python

```python
# Result under test: hafnia on silicon becomes HfSi2 when the SiO pressure is
# below p_star = p0*exp(-(Gc+Gr)/(2kT)), even though the sealed reaction
#   HfO2 + 3 Si -> HfSi2 + SiO2       has free energy Gc > 0.
# Gr is the standard free energy of  SiO2 + Si -> 2 SiO(gas), p0 = 1 bar.
# Steady SiO flux: J = p_source/(h/f + kT/S), h = sqrt(2 pi m k T),
# f = open area fraction, S = removal speed (volume per area and time).
# Reaction data are rough typical values; energies are per formula unit.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import linprog, minimize_scalar

K_EV = sc.k / sc.e
P0 = 1.0e5
TORR = sc.torr
M_SIO = 44.08 * sc.atomic_mass
M_O2 = 32.00 * sc.atomic_mass

# Rough inputs
T = 1200.0
GC = 0.5                    # eV, taken independent of temperature
HR, SR = 7.2, 3.5e-3        # eV and eV/K
G_SILICATE = -0.1           # eV, HfO2 + SiO2 -> HfSiO4
D_HF, D_SILICA, D_SI = 2.8e28, 2.2e28, 5.0e28   # formula units per m3
FILM, INTERLAYER = 3e-9, 1e-9                   # m
OPEN = 0.01
HEAD = 0.01                 # m
S_VAC = 10.0                # m/s, equal to 1 L/s per cm2
DIFF, LAYER = 2e-4, 0.01    # m2/s at 1 bar, m
S_INERT = DIFF / LAYER


def g_reduction(temp):
    return HR - SR * temp


def p_silica(temp):
    return P0 * np.exp(-g_reduction(temp) / (2 * K_EV * temp))


def p_silicide(temp, gc=GC):
    return P0 * np.exp(-(gc + g_reduction(temp)) / (2 * K_EV * temp))


def h_factor(mass, temp):
    return np.sqrt(2 * np.pi * mass * sc.k * temp)


def flux(p_source, speed, temp=T):
    return p_source / (h_factor(M_SIO, temp) / OPEN + sc.k * temp / speed)


kt = K_EV * T
gr = g_reduction(T)
p_red, p_star = p_silica(T), p_silicide(T)

# Phase equilibrium from the lowest free energy allowed by element conservation.
# Columns: HfO2, Si, SiO2, HfSi2, SiO gas, HfSiO4; rows: Hf, Si, O.
# Three element references are free, so HfO2, Si and SiO2 are set to zero.
ATOMS = np.array([[1, 0, 0, 1, 0, 1],
                  [0, 1, 1, 2, 1, 1],
                  [2, 0, 2, 0, 1, 4]], float)


def phases(mu_gas, silica=1.0, gas=None, silicate=False, gc=GC):
    start = np.array([1.0, 10.0, silica, 0, 0, 0])
    bounds = [(0, None)] * 6
    if gas is not None:
        bounds[4] = (gas, gas)
    if not silicate:
        bounds[5] = (0, 0)
    cost = [0, 0, 0, gc, mu_gas, G_SILICATE]
    res = linprog(cost, A_eq=ATOMS, b_eq=ATOMS @ start,
                  bounds=bounds, method="highs")
    assert res.success
    return res


def at_pressure(p, **options):
    return phases(gr / 2 + kt * np.log(p / P0), **options).x


def boundary(column, present_below, **options):
    low, high = np.log(1e-9), np.log(1e3)
    for _ in range(45):
        mid = (low + high) / 2
        present = at_pressure(np.exp(mid), **options)[column] > 0.5
        if present == present_below:
            low = mid
        else:
            high = mid
    return np.exp((low + high) / 2)


edge_silicide = boundary(3, True)
edge_silica = boundary(2, False)
assert abs(edge_silicide / p_star - 1) < 1e-4
assert abs(edge_silica / p_red - 1) < 1e-4
middle = at_pressure(np.sqrt(p_red * p_star))
assert middle[0] > 0.99 and middle[2] < 1e-6 and middle[3] < 1e-6
assert phases(0.0, silica=0.0, gas=0.0).x[3] < 1e-6
assert phases(0.0, silica=0.0, gas=0.0, gc=-0.5).x[3] > 0.99

# While |G_SILICATE| < Gc, as here, silicate moves the silica boundary but
# not the silicide boundary.
p_silicate = p_red * np.exp(G_SILICATE / (2 * kt))
edge_silicate = boundary(5, False, silicate=True)
assert abs(edge_silicate / p_silicate - 1) < 1e-4
edge_with = boundary(3, True, silicate=True)
assert abs(edge_with / p_star - 1) < 1e-4
assert phases(0.0, silica=0.0, gas=0.0, silicate=True).x[3] < 1e-6

# Sealed volume: minimise the Helmholtz energy over the amount of vapour.
# The test volume holds one SiO per Hf at the silica-reduction pressure.
BOX = P0 / p_red


def sealed_equilibrium(silica):
    def energy(n):
        solid = phases(0.0, silica=silica, gas=n).fun
        return solid + n * (gr / 2 + kt * (np.log(n / BOX) - 1))
    best = minimize_scalar(energy, bounds=(1e-6, 1.9), method="bounded",
                           options={"xatol": 1e-9})
    silicide = phases(0.0, silica=silica, gas=best.x).x[3]
    return best.x * P0 / BOX, silicide, best.x


p_box, silicide_box, gas_box = sealed_equilibrium(0.0)
assert abs(p_box / p_star - 1) < 1e-4
assert abs(silicide_box - gas_box / 2) < 1e-6
p_buffer, silicide_buffer, _ = sealed_equilibrium(1.0)
assert abs(p_buffer / p_red - 1) < 1e-4 and silicide_buffer < 1e-6

# Molecular flux from the Maxwell distribution of normal velocity.
mean_u = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
              0, np.inf)[0]
flux_quad = p_star / (sc.k * T) * np.sqrt(sc.k * T / M_SIO) * mean_u
flux_open = p_star / h_factor(M_SIO, T)
assert abs(flux_quad / flux_open - 1) < 1e-7

# Headspace balance in time; gas amount is scaled by its value at p_star.
emit = OPEN * sc.k * T / (h_factor(M_SIO, T) * HEAD)
gas_unit = p_star * HEAD / (sc.k * T)


def headspace(speed):
    loss = speed / HEAD
    sol = solve_ivp(lambda t, y: [emit * (1 - y[0]) - loss * y[0],
                                  loss * y[0]],
                    (0, 2), [0, 0], method="Radau", t_eval=[1, 2],
                    rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[0, -1], (sol.y[1, 1] - sol.y[1, 0]) * gas_unit


j_vac, j_inert = flux(p_star, S_VAC), flux(p_star, S_INERT)
sealed_gas, sealed_loss = headspace(0.0)
pumped_gas, pumped_loss = headspace(S_VAC)
assert abs(sealed_gas - 1) < 1e-5 and sealed_loss == 0
assert abs(pumped_loss / j_vac - 1) < 1e-5
p_back = j_vac * sc.k * T / S_VAC
assert abs(pumped_gas * p_star / p_back - 1) < 1e-5

# Stagnant layer on a grid, with zero SiO at its far side.
cells = 50
link = DIFF * cells / LAYER
entry = OPEN * sc.k * T / h_factor(M_SIO, T)
matrix = np.zeros((cells, cells))
for i in range(cells):
    matrix[i, i] = link + (entry if i == 0 else link)
    if i:
        matrix[i, i - 1] = -link
    if i < cells - 1:
        matrix[i, i + 1] = -link
source = np.zeros(cells)
source[0] = entry
density = np.linalg.solve(matrix, source)
j_grid = link * density[-1] * p_star / (sc.k * T)
assert abs(j_grid / j_inert - 1) < 1e-8

# Two-stage rate simulation. Pressure is in units of p_star, amount in
# hafnia units, and escape removes p SiO per unit time.
n_hf, n_silica = D_HF * FILM, D_SILICA * INTERLAYER
ratio_p, ratio_n = p_red / p_star, n_silica / n_hf


def pore_pressure(rate_sum, source_sum):
    return (-1 + np.sqrt(1 + 16 * rate_sum * source_sum)) / (4 * rate_sum)


def two_stages(k_silica, k_silicide=100.0, dt=1e-4):
    silica, silicide, time = ratio_n, 0.0, 0.0
    silica_end, silicide_then = None, None
    while silicide < 1 and time < 20:
        ks = k_silica if silica > 0 else 0.0
        p = pore_pressure(ks, ks * ratio_p**2) if ks else 0.0
        kh = k_silicide if (p < 1 or silicide > 0) else 0.0
        if kh:
            p = pore_pressure(ks + kh, ks * ratio_p**2 + kh)
        silica -= dt * ks * (ratio_p**2 - p * p)
        silicide = max(0.0, silicide + dt * kh * (1 - p * p))
        time += dt
        if silica <= 0 and silica_end is None:
            silica_end, silicide_then = time, silicide
    return silica_end, silicide_then, time


end_fast, early_fast, total_fast = two_stages(100.0)
assert early_fast == 0
assert abs(end_fast / (2 * ratio_n / ratio_p) - 1) < 0.01
assert abs((total_fast - end_fast) / 2 - 1) < 0.01
end_slow, early_slow, _ = two_stages(0.001)
assert end_slow is not None and early_slow > 0.1

# Temperature slope of the threshold pressure.
dt_k = 0.1
slope = (np.log(p_silicide(T + dt_k) / p_silicide(T - dt_k))
         / (1 / (K_EV * (T - dt_k)) - 1 / (K_EV * (T + dt_k))))
assert abs(slope / ((GC + HR) / 2) - 1) < 1e-5

# SiO entropy at 1 bar from rough bond length and vibrational wavenumber.
BOND, WAVE = 0.151e-9, 1240.0
reduced = 28.085 * 15.999 / (28.085 + 15.999) * sc.atomic_mass
theta_rot = sc.hbar**2 / (2 * reduced * BOND**2 * sc.k)
x = sc.h * sc.c * WAVE * 100 / (sc.k * T)
s_trans = 2.5 + np.log((2 * np.pi * M_SIO * sc.k * T / sc.h**2)**1.5
                       * sc.k * T / P0)
s_rot = 1 + np.log(T / theta_rot)
s_vib = x / np.expm1(x) - np.log(-np.expm1(-x))
s_sio = K_EV * (s_trans + s_rot + s_vib)
assert 2 * s_sio > SR

# Worked example and neglected effects
t_vac, t_inert = 2 * n_hf / j_vac, 2 * n_hf / j_inert
t_silica = 2 * n_silica / flux(p_red, S_VAC)
sealed_fraction = p_star * HEAD / (2 * sc.k * T) / n_hf
assert t_inert > 30 * t_vac and sealed_fraction < 1e-3
p_oxygen = j_vac / 2 * h_factor(M_O2, 300.0)
H_SUB, S_SUB = 4.6, 1.5e-3
p_si = P0 * np.exp(-(H_SUB - S_SUB * T) / kt)
interface_ev = 1.0 / n_hf / sc.e


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("temperature", T, "K")
show("sealed reaction free energy Gc (rough)", GC, "eV")
show("silica reduction enthalpy (rough)", HR, "eV")
show("silica reduction entropy (rough)", SR * 1e3, "meV/K")
show("SiO entropy at 1 bar, per molecule", s_sio * 1e3, "meV/K")
show("SiO bond length used (rough)", BOND * 1e9, "nm")
show("SiO wavenumber used (rough)", WAVE, "1/cm")
show("thermal energy kT", kt, "eV")
show("silica reduction free energy Gr", gr, "eV")
show("open reaction free energy, SiO at 1 bar", GC + gr, "eV")
show("temperature where that is zero", (GC + HR) / SR, "K")
show("silica-reduction pressure pR", p_red / TORR, "Torr")
show("silicide threshold p*", p_star / TORR, "Torr")
show("pR/p*", ratio_p)
show("silicide boundary from phase search", edge_silicide / TORR, "Torr")
show("silica boundary from phase search", edge_silica / TORR, "Torr")
show("hafnia thickness", FILM * 1e9, "nm")
show("silica interlayer thickness", INTERLAYER * 1e9, "nm")
show("HfO2 density (rough)", D_HF * 1e-6, "1/cm3")
show("SiO2 density (rough)", D_SILICA * 1e-6, "1/cm3")
show("HfO2 units per area", n_hf * 1e-4, "1/cm2")
show("SiO2 units per area", n_silica * 1e-4, "1/cm2")
show("sealed headspace height", HEAD * 100, "cm")
show("hafnia fraction converted when sealed", sealed_fraction)
show("open area fraction", OPEN)
show("SiO flux at p*, fully open surface", flux_open * 1e-4, "1/(cm2 s)")
show("vacuum removal speed", S_VAC / 10, "L/(s cm2)")
show("SiO flux, vacuum", j_vac * 1e-4, "1/(cm2 s)")
show("SiO pressure above film, vacuum", p_back / TORR, "Torr")
show("open free energy at that pressure",
     GC + gr + 2 * kt * np.log(p_back / P0), "eV")
show("silica interlayer removal time, vacuum", t_silica, "s")
show("hafnia conversion time, vacuum", t_vac, "s")
show("SiO diffusivity at 1 bar (rough)", DIFF * 1e4, "cm2/s")
show("stagnant layer thickness", LAYER * 100, "cm")
show("SiO flux, inert gas", j_inert * 1e-4, "1/(cm2 s)")
show("hafnia conversion time, inert gas", t_inert, "s")
show("inert/vacuum time ratio", t_inert / t_vac)
for temp in (1100.0, 1300.0):
    p_t = p_silicide(temp)
    show(f"p* at {temp:.0f} K", p_t / TORR, "Torr")
    show(f"vacuum conversion time at {temp:.0f} K",
         2 * n_hf / flux(p_t, S_VAC, temp), "s")
show("temperature slope of ln p*", slope, "eV")
show("slow silica case: hafnia converted before silica ends", early_slow)
show("silicate formation free energy (rough)", G_SILICATE, "eV")
show("silicate decomposition pressure", p_silicate / TORR, "Torr")
show("interface energy of 1 J/m2, per Hf", interface_ev, "eV")
for gc in (0.2, 0.8):
    show(f"vacuum conversion time if Gc = {gc} eV",
         2 * n_hf / flux(p_silicide(T, gc), S_VAC), "s")
show("O2 pressure at 300 K that cancels oxygen loss",
     p_oxygen / TORR, "Torr")
show("silicon sublimation enthalpy (rough)", H_SUB, "eV")
show("silicon sublimation entropy (rough)", S_SUB * 1e3, "meV/K")
show("silicon vapour pressure", p_si / TORR, "Torr")
show("silicon density (rough)", D_SI * 1e-6, "1/cm3")
show("silicon consumed by hafnia conversion", 4 * n_hf / D_SI * 1e9, "nm")
print("done: every assertion held")
```

It prints:

```
temperature: 1200 K
sealed reaction free energy Gc (rough): 0.5 eV
silica reduction enthalpy (rough): 7.2 eV
silica reduction entropy (rough): 3.5 meV/K
SiO entropy at 1 bar, per molecule: 2.671 meV/K
SiO bond length used (rough): 0.151 nm
SiO wavenumber used (rough): 1240 1/cm
thermal energy kT: 0.1034 eV
silica reduction free energy Gr: 3 eV
open reaction free energy, SiO at 1 bar: 3.5 eV
temperature where that is zero: 2200 K
silica-reduction pressure pR: 0.0003762 Torr
silicide threshold p*: 3.353e-05 Torr
pR/p*: 11.22
silicide boundary from phase search: 3.353e-05 Torr
silica boundary from phase search: 0.0003762 Torr
hafnia thickness: 3 nm
silica interlayer thickness: 1 nm
HfO2 density (rough): 2.8e+22 1/cm3
SiO2 density (rough): 2.2e+22 1/cm3
HfO2 units per area: 8.4e+15 1/cm2
SiO2 units per area: 2.2e+15 1/cm2
sealed headspace height: 1 cm
hafnia fraction converted when sealed: 1.606e-05
open area fraction: 0.01
SiO flux at p*, fully open surface: 5.121e+15 1/(cm2 s)
vacuum removal speed: 1 L/(s cm2)
SiO flux, vacuum: 4.304e+13 1/(cm2 s)
SiO pressure above film, vacuum: 5.349e-06 Torr
open free energy at that pressure: -0.3796 eV
silica interlayer removal time, vacuum: 9.112 s
hafnia conversion time, vacuum: 390.3 s
SiO diffusivity at 1 bar (rough): 2 cm2/s
stagnant layer thickness: 1 cm
SiO flux, inert gas: 5.34e+11 1/(cm2 s)
hafnia conversion time, inert gas: 3.146e+04 s
inert/vacuum time ratio: 80.6
p* at 1100 K: 1.136e-06 Torr
vacuum conversion time at 1100 K: 1.095e+04 s
p* at 1300 K: 0.0005878 Torr
vacuum conversion time at 1300 K: 23.33 s
temperature slope of ln p*: 3.85 eV
slow silica case: hafnia converted before silica ends: 0.7849
silicate formation free energy (rough): -0.1 eV
silicate decomposition pressure: 0.0002319 Torr
interface energy of 1 J/m2, per Hf: 0.0743 eV
vacuum conversion time if Gc = 0.2 eV: 91.51 s
vacuum conversion time if Gc = 0.8 eV: 1665 s
O2 pressure at 300 K that cancels oxygen loss: 6.003e-08 Torr
silicon sublimation enthalpy (rough): 4.6 eV
silicon sublimation entropy (rough): 1.5 meV/K
silicon vapour pressure: 1.305e-09 Torr
silicon density (rough): 5e+22 1/cm3
silicon consumed by hafnia conversion: 6.72 nm
done: every assertion held
```
